# Sign change of surface dilatation above a buried quantum dot: a numerical check

```python
"""
Result under test: a small misfitting dot at depth h below the free surface
of an isotropic half-space gives the in-plane surface dilatation
    D(r) = A (2 h^2 - r^2) / (r^2 + h^2)^(5/2),  A = (1 + nu) e0 V / pi,
which changes sign at r = sqrt(2) h.
r: lateral distance, nu: Poisson ratio, e0: misfit strain, V: dot volume.
The z axis points into the solid. Lengths in nm, elastic constants in GPa.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for an InAs-like dot in GaAs
c11, c12, c44 = 120.0, 55.0, 60.0
bulk_dot = 58.0
misfit, base_radius, height, depth = 0.07, 10.0, 5.0, 20.0
array_period = 100.0


def voigt(a, b, c):
    """Bulk modulus, shear modulus and Poisson ratio of the Voigt average."""
    bulk, shear = (a + 2 * b) / 3, (a - b + 3 * c) / 5
    return bulk, shear, (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))


bulk, shear, nu = voigt(c11, c12, c44)
volume = np.pi * height * (3 * base_radius**2 + height**2) / 6
strength_inf = (1 + nu) * misfit * volume / (4 * np.pi * (1 - nu))
A = (1 + nu) * misfit * volume / np.pi


def dilatation(r, h, amp):
    return amp * (2 * h**2 - r**2) / (r**2 + h**2) ** 2.5


# --- Half-space field for unit infinite-body strength, by symbolic algebra
x, y, z, d, n = sp.symbols("x y z d n", real=True)
axes = (x, y, z)
phi1 = 1 / sp.sqrt(x**2 + y**2 + (z - d) ** 2)
phi2 = 1 / sp.sqrt(x**2 + y**2 + (z + d) ** 2)
phi2z = sp.diff(phi2, z)
u = [-(sp.diff(phi1, q) + (3 - 4 * n) * sp.diff(phi2, q)
       + 2 * z * sp.diff(phi2z, q)) for q in axes]
u[2] = u[2] + 2 * (3 - 4 * n) * phi2z
trace = sum(sp.diff(u[i], axes[i]) for i in range(3))
navier = [(1 - 2 * n) * sum(sp.diff(u[i], q, 2) for q in axes)
          + sp.diff(trace, axes[i]) for i in range(3)]
traction = [sp.diff(u[0], z) + sp.diff(u[2], x),
            sp.diff(u[1], z) + sp.diff(u[2], y),
            (1 - 2 * n) * sp.diff(u[2], z) + n * trace]
in_plane = sp.diff(u[0], x) + sp.diff(u[1], y)
args = (x, y, z, d, n)
f_navier = sp.lambdify(args, navier, "numpy")
f_traction = sp.lambdify(args, traction, "numpy")
f_u = sp.lambdify(args, u, "numpy")
f_plane = sp.lambdify(args, in_plane, "numpy")
f_trace = sp.lambdify(args, trace, "numpy")
f_exx = sp.lambdify(args, sp.diff(u[0], x), "numpy")
f_eyy = sp.lambdify(args, sp.diff(u[1], y), "numpy")

for px, py, pz, pd, pn in [(0.7, -0.4, 0.5, 1.3, 0.24),
                           (1.9, 0.8, 2.1, 1.0, 0.35),
                           (-0.3, 1.2, 0.2, 1.6, 0.10)]:
    assert np.max(np.abs(f_navier(px, py, pz, pd, pn))) < 1e-10
    assert np.max(np.abs(f_traction(px, py, 0.0, pd, pn))) < 1e-10
    radius = np.hypot(px, py)
    formula = dilatation(radius, pd, 4 * (1 - pn))
    assert abs(f_plane(px, py, 0.0, pd, pn) - formula) < 1e-10
    full = (1 - 2 * pn) / (1 - pn) * formula
    assert abs(f_trace(px, py, 0.0, pd, pn) - full) < 1e-10
    surf = np.array(f_u(px, py, 0.0, pd, pn), dtype=float)
    free = np.array([px, py, -pd]) / (radius**2 + pd**2) ** 1.5
    assert np.allclose(surf, 4 * (1 - pn) * free, atol=1e-10)


# --- Crossing radius, minimum and surface integral from the field itself
def field_dil(r, h, poisson):
    return f_plane(r * np.cos(0.3), r * np.sin(0.3), 0.0, h, poisson)


crossings = {}
for h_test, nu_test in [(depth, nu), (35.0, 0.40)]:
    root = brentq(field_dil, 0.5 * h_test, 3 * h_test, args=(h_test, nu_test))
    crossings[h_test] = root
    assert abs(root / h_test - np.sqrt(2)) < 1e-8
    assert field_dil(0.9 * root, h_test, nu_test) > 0
    assert field_dil(1.1 * root, h_test, nu_test) < 0
radial_root = brentq(lambda r: f_exx(r, 0.0, 0.0, depth, nu), 1.0, 2 * depth)
assert abs(radial_root - depth / np.sqrt(2)) < 1e-7
best = minimize_scalar(lambda t: field_dil(t, 1.0, nu), bounds=(1.5, 4.0),
                       method="bounded", options={"xatol": 1e-8})
assert abs(best.x - 2) < 1e-4
min_ratio = best.fun / field_dil(0.0, 1.0, nu)
assert abs(min_ratio + 5**-2.5) < 1e-8
net = quad(lambda t: 2 * np.pi * t * field_dil(t, 1.0, nu), 0, np.inf)[0]
assert abs(net) < 1e-6


# --- Strength of a misfitting sphere from radial finite elements
def sphere_edge_strain(k_dot):
    """Interface displacement over radius, for unit misfit strain."""
    nodes = np.r_[np.linspace(0, 1, 41), np.geomspace(1, 40, 500)[1:]]
    stiff = np.zeros((nodes.size, nodes.size))
    load = np.zeros(nodes.size)
    for i in range(nodes.size - 1):
        step, mid = nodes[i + 1] - nodes[i], (nodes[i + 1] + nodes[i]) / 2
        inside = mid < 1
        lam = (k_dot if inside else bulk) - 2 * shear / 3
        mat = np.array([[lam + 2 * shear, 2 * lam],
                        [2 * lam, 4 * lam + 4 * shear]])
        b = np.array([[-1 / step, 1 / step], [0.5 / mid, 0.5 / mid]])
        w = mid**2 * step
        stiff[i:i + 2, i:i + 2] += w * b.T @ mat @ b
        if inside:
            load[i:i + 2] += w * b.T @ mat @ np.ones(2)
    return np.linalg.solve(stiff[1:, 1:], load[1:])[39]


def edge_formula(k_dot):
    return 3 * k_dot / (3 * k_dot + 4 * shear)


for k_test in (bulk, bulk_dot):
    assert abs(sphere_edge_strain(k_test) / edge_formula(k_test) - 1) < 1e-3
edge = sphere_edge_strain(bulk)
assert abs(3 * volume * misfit * edge / (4 * np.pi) / strength_inf - 1) < 1e-3
soft_ratio = edge_formula(bulk_dot) / edge_formula(bulk)


# --- Cubic (001) half-space: Fourier modes and reciprocity
def cubic_modes(a, b, c, count=720):
    """Decay roots and weights for every in-plane wavevector direction."""
    eye = np.eye(3)
    tensor = (b * np.einsum("ij,kl->ijkl", eye, eye)
              + c * np.einsum("ik,jl->ijkl", eye, eye)
              + c * np.einsum("il,jk->ijkl", eye, eye))
    for i in range(3):
        tensor[i, i, i, i] += a - b - 2 * c
    theta = (np.arange(count) + 0.5) * 2 * np.pi / count
    normal = np.array([0.0, 0.0, 1.0])
    roots, weights = [], []
    for t in theta:
        k = np.array([np.cos(t), np.sin(t), 0.0])
        q = np.einsum("ijkl,j,l->ik", tensor, k, k)
        r = np.einsum("ijkl,j,l->ik", tensor, k, normal)
        s = np.einsum("ijkl,j,l->ik", tensor, normal, normal)
        inv = np.linalg.inv(s)
        p, vec = np.linalg.eig(np.block([[np.zeros((3, 3)), eye],
                                         [-inv @ q, -inv @ (r + r.T)]]))
        keep = p.imag > 0
        assert keep.sum() == 3
        p, vec = p[keep], vec[:3, keep]
        amp = np.linalg.solve(r.T @ vec + (s @ vec) * p, k.astype(complex))
        roots.append(p)
        weights.append(amp * (k @ vec + p * vec[2]))
    return theta, np.array(roots), np.array(weights), (a + 2 * b)


def cubic_dil(r, azimuth, h, modes):
    theta, p, w, triple_bulk = modes
    q = p * h - (r * np.cos(theta - azimuth))[:, None]
    total = np.sum((w / q**3).real) * 2 * np.pi / theta.size
    return triple_bulk * misfit * volume * total / (2 * np.pi**2)


near_c44 = 1.0002 * (c11 - c12) / 2
near_modes = cubic_modes(c11, c12, near_c44)
near_nu = voigt(c11, c12, near_c44)[2]
near_A = (1 + near_nu) * misfit * volume / np.pi
fourier_error = max(
    abs(cubic_dil(t * depth, 0.4, depth, near_modes)
        - dilatation(t * depth, depth, near_A))
    for t in (0.0, 0.5, 1.0, np.sqrt(2), 2.0, 3.0)
) / dilatation(0.0, depth, near_A)
assert fourier_error < 1e-3

modes = cubic_modes(c11, c12, c44)
azimuths = np.arange(8) * np.pi / 16


def first_zero(func):
    """First sign change out to ten depths; inf if there is none."""
    grid = np.linspace(0.2 * depth, 10 * depth, 300)
    values = np.array([func(r) for r in grid])
    change = np.nonzero(values[:-1] * values[1:] < 0)[0]
    if change.size == 0:
        return np.inf
    return brentq(func, grid[change[0]], grid[change[0] + 1])


def cubic_mean(r):
    return np.mean([cubic_dil(r, a, depth, modes) for a in azimuths])


zero_100 = first_zero(lambda r: cubic_dil(r, 0.0, depth, modes))
zero_110 = first_zero(lambda r: cubic_dil(r, np.pi / 4, depth, modes))
zero_mean = first_zero(cubic_mean)


# --- Finite lens: the point field integrated over a spherical cap
def lens_points(scale):
    a, hh = scale * base_radius, scale * height
    sphere = (a**2 + hh**2) / (2 * hh)
    g, gw = np.polynomial.legendre.leggauss(12)
    g, gw = (g + 1) / 2, gw / 2
    angle = np.arange(24) * 2 * np.pi / 24
    up, frac, ang = np.meshgrid(g * hh, g, angle, indexing="ij")
    rho2 = sphere**2 - (up + sphere - hh) ** 2
    weight = (gw[:, None, None] * gw[None, :, None] * hh * np.pi * rho2 / 24
              * np.ones_like(ang))
    rho = np.sqrt(frac * rho2)
    centroid = np.sum(weight * up) / weight.sum()
    return rho * np.cos(ang), rho * np.sin(ang), centroid - up, weight


def lens_dil(r, pts):
    px, py, down, w = pts
    dist = np.hypot(r - px, py)
    return np.sum(w * dilatation(dist, depth + down, A)) / w.sum()


lens = lens_points(1.0)
assert abs(lens[3].sum() / volume - 1) < 1e-10
zero_lens = brentq(lens_dil, 10.0, 60.0, args=(lens,))
shift = [brentq(lens_dil, 10.0, 60.0, args=(lens_points(s),))
         - np.sqrt(2) * depth for s in (0.4, 0.1)]
shift_ratio = shift[0] / shift[1]
assert 14 < shift_ratio < 18


# --- Square array of equal dots, crossing along an array axis
def array_dil(r, reach):
    i = np.arange(-reach, reach + 1) * array_period
    dist = np.hypot(r - i[:, None], i[None, :])
    return np.sum(dilatation(dist, depth, A))


zero_array = brentq(array_dil, 10.0, 50.0, args=(150,))
assert abs(zero_array - brentq(array_dil, 10.0, 50.0, args=(100,))) < 0.1


# --- Elastic energy of a thin misfitting layer on the strained surface
def layer_energy_change(r):
    e1 = strength_inf * f_exx(r, 0.0, 0.0, depth, nu) - misfit
    e2 = strength_inf * f_eyy(r, 0.0, 0.0, depth, nu) - misfit
    return (e1**2 + e2**2 + 2 * nu * e1 * e2) / (2 * (1 + nu) * misfit**2) - 1


for r_test in (0.0, 2 * depth):
    linear = -dilatation(r_test, depth, A) / misfit
    assert abs(layer_energy_change(r_test) / linear - 1) < 0.05

central = dilatation(0.0, depth, A)
print(f"input C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"input misfit strain = {100 * misfit:.1f} %")
print(f"input lens base radius, height = {base_radius:.1f}, {height:.1f} nm")
print(f"input centroid depth h = {depth:.1f} nm")
print(f"Voigt bulk, shear modulus = {bulk:.2f}, {shear:.2f} GPa")
print(f"Voigt Poisson ratio = {nu:.4f}")
print(f"dot volume V = {volume:.1f} nm^3")
print(f"infinite-body strength C = {strength_inf:.3f} nm^3")
print(f"surface strength A = {A:.3f} nm^3")
print(f"surface rise above dot = {A / depth**2:.4f} nm")
for r_out in (0.0, 10.0, 20.0, 30.0, 40.0, 60.0):
    val = 100 * dilatation(r_out, depth, A)
    print(f"surface dilatation at r = {r_out:.0f} nm: {val:.4f} %")
for h_out, root in crossings.items():
    print(f"crossing for h = {h_out:.0f} nm: {root:.3f} nm,"
          f" ratio r/h = {root / h_out:.6f}")
print(f"radial strain alone changes sign at {radial_root:.3f} nm")
print(f"most negative dilatation at r/h = {best.x:.4f}")
print(f"minimum over central dilatation = {min_ratio:.5f}")
print(f"layer energy change above dot = {100 * layer_energy_change(0.0):.2f} %")
print(f"layer energy change at r = 2h = "
      f"{100 * layer_energy_change(2 * depth):.3f} %")
print(f"finite lens: crossing = {zero_lens:.2f} nm")
print(f"finite lens: central dilatation = {100 * lens_dil(0.0, lens):.4f} %")
print(f"lens shift ratio for fourfold size = {shift_ratio:.2f}")
print(f"Fourier check near isotropy, error / centre = {fourier_error:.1e}")
print(f"anisotropy ratio 2 C44/(C11-C12) = {2 * c44 / (c11 - c12):.3f}")
print(f"cubic: crossing along [100] = {zero_100:.2f} nm")
print(f"cubic: crossing along [110] = {zero_110:.2f} nm")
print(f"cubic: crossing of azimuthal mean = {zero_mean:.2f} nm")
print(f"cubic: central dilatation = "
      f"{100 * cubic_dil(0.0, 0.0, depth, modes):.4f} %")
for name, az in (("[100]", 0.0), ("[110]", np.pi / 4)):
    val = 100 * cubic_dil(2 * depth, az, depth, modes)
    print(f"cubic: dilatation at r = 2h along {name} = {val:.4f} %")
print(f"array period = {array_period:.0f} nm")
print(f"array: crossing along axis = {zero_array:.2f} nm")
print(f"input dot bulk modulus = {bulk_dot:.0f} GPa")
print(f"softer dot: amplitude factor (sphere) = {soft_ratio:.3f}")
print("tests ok")
```

Printed output:

```
input C11, C12, C44 = 120, 55, 60 GPa
input misfit strain = 7.0 %
input lens base radius, height = 10.0, 5.0 nm
input centroid depth h = 20.0 nm
Voigt bulk, shear modulus = 76.67, 49.00 GPa
Voigt Poisson ratio = 0.2366
dot volume V = 850.8 nm^3
infinite-body strength C = 7.677 nm^3
surface strength A = 23.443 nm^3
surface rise above dot = 0.0586 nm
surface dilatation at r = 0 nm: 0.5861 %
surface dilatation at r = 10 nm: 0.2936 %
surface dilatation at r = 20 nm: 0.0518 %
surface dilatation at r = 30 nm: -0.0038 %
surface dilatation at r = 40 nm: -0.0105 %
surface dilatation at r = 60 nm: -0.0065 %
crossing for h = 20 nm: 28.284 nm, ratio r/h = 1.414214
crossing for h = 35 nm: 49.497 nm, ratio r/h = 1.414214
radial strain alone changes sign at 14.142 nm
most negative dilatation at r/h = 2.0000
minimum over central dilatation = -0.01789
layer energy change above dot = -8.20 %
layer energy change at r = 2h = 0.151 %
finite lens: crossing = 29.55 nm
finite lens: central dilatation = 0.4809 %
lens shift ratio for fourfold size = 15.86
Fourier check near isotropy, error / centre = 2.3e-04
anisotropy ratio 2 C44/(C11-C12) = 1.846
cubic: crossing along [100] = 24.12 nm
cubic: crossing along [110] = 27.09 nm
cubic: crossing of azimuthal mean = 25.74 nm
cubic: central dilatation = 0.2775 %
cubic: dilatation at r = 2h along [100] = -0.0169 %
cubic: dilatation at r = 2h along [110] = -0.0318 %
array period = 100 nm
array: crossing along axis = 23.60 nm
input dot bulk modulus = 58 GPa
softer dot: amplitude factor (sphere) = 0.871
tests ok
```
